# Rigid Translation, the Sternheimer Equation and the Acoustic Sum Rule: verification in Python

```python
"""
Result under test: when all atoms of an insulating crystal move rigidly, the
self-consistent Sternheimer solution is -Pc grad(psi), and therefore the force
constants Phi[I,a,J,b] = d2E/dR_Ia dR_Jb obey sum_J Phi = 0, separately for
the local, the nonlocal and the ion-ion parts.

Model: two-dimensional crystal, square cell, two ions A and B, Hartree atomic
units. Pc projects on empty states, psi are occupied Kohn-Sham orbitals.
Ion I: local potential -Z/sqrt(r^2+s^2) and projector D |beta><beta|, where
beta is a normalized-integral Gaussian. Electrons repel as 1/r. The model xc
energy density is -c n^2/(1+n), with n in bohr^-2. Uniform (G=0) electrostatic
terms are dropped; they do not depend on the atomic positions.
"""
import numpy as np
from types import SimpleNamespace
from scipy.constants import physical_constants

cell = 5.0
area = cell**2
unit = 2*np.pi/cell
charge = np.array([2.0, 2.0])
soft = np.array([0.5, 0.6])
strength = np.array([-6.0, -5.0])
width = 0.5
positions = np.array([[0.3, 0.2], [2.6, 3.1]])
n_occ = 2
# Each k stands also for -k, which gives the same densities and forces.
kpoints = unit*np.array([[0.25, 0.25], [0.25, -0.25]])
weight = 2.0/len(kpoints)          # spin factor times k weight
mixing = 0.4


def coulomb(g):
    """Fourier transform of 1/r in two dimensions, without G=0."""
    return np.where(g > 0, 2*np.pi/np.where(g > 0, g, 1.0), 0.0)


def make_basis(max_m2, grid, xc=1.0):
    r = range(-8, 9)
    m = np.array([(i, j) for i in r for j in r if i*i + j*j <= max_m2])
    dm = m[:, None] - m[None]
    b = SimpleNamespace(grid=grid, xc=xc, max_m2=max_m2, G=unit*m, dG=unit*dm)
    b.dabs = np.linalg.norm(b.dG, axis=2)
    b.slot = (m[:, 0] % grid, m[:, 1] % grid)
    b.dslot = (dm[..., 0] % grid, dm[..., 1] % grid)
    f = unit*np.fft.fftfreq(grid, 1.0/grid)
    b.g = np.meshgrid(f, f, indexing="ij")
    b.coulomb = coulomb(np.hypot(*b.g))
    b.q = [k + b.G for k in kpoints]
    return b


def ion_potentials(b, pos, k):
    """Matrices [local or nonlocal, atom, G, G'] at wavevector k."""
    beta = np.exp(-0.5*width**2*((k + b.G)**2).sum(axis=1))
    out = np.zeros((2, 2) + b.dabs.shape, complex)
    for i in range(2):
        phase = np.exp(-1j*(b.dG @ pos[i]))
        out[0, i] = -charge[i]*coulomb(b.dabs)*np.exp(-soft[i]*b.dabs)/area*phase
        out[1, i] = strength[i]/area*np.outer(beta, beta)*phase
    return out


def to_grid(b, c):
    f = np.zeros((c.shape[1], b.grid, b.grid), complex)
    f[:, b.slot[0], b.slot[1]] = c.T
    return np.fft.ifft2(f)*b.grid**2/cell


def to_matrix(b, v):
    return (np.fft.fft2(v)/b.grid**2)[b.dslot]


def hartree(b, n):
    return np.fft.ifft2(b.coulomb*np.fft.fft2(n)).real


def xc_potential(b, n):
    return -b.xc*(1 - 1/(1 + n)**2)


def gradient(b, f, a):
    return np.fft.ifft2(1j*b.g[a]*np.fft.fft2(f)).real


def bracket(left, mats, right):
    """Real part of the sum over k and occupied bands of <left|M|right>."""
    return weight*sum(np.vdot(l, m @ r).real for l, m, r in zip(left, mats, right))


def ion_ion(pos):
    """Energy, gradient and the two kinds of second-derivative terms."""
    f = unit*np.arange(-24, 25)
    G = np.array(np.meshgrid(f, f, indexing="ij")).reshape(2, -1).T
    g = np.linalg.norm(G, axis=1)
    w = coulomb(g)/area
    S = charge*np.exp(-np.outer(g, soft) - 1j*(G @ pos.T))
    total = S.sum(axis=1)
    energy = 0.5*np.sum(w*abs(total)**2) - np.sum(charge**2/(4*soft))
    grad = np.einsum("g,ga,gi->ia", w*total.conj(), -1j*G, S).real
    wGG = w[:, None, None]*G[:, :, None]*G[:, None, :]
    cross = np.einsum("gab,gi,gj->iajb", wGG, S.conj(), S).real
    same = -np.einsum("gab,g,gi->iab", wGG, total.conj(), S).real
    return energy, grad, cross, same


def ground_state(b, pos, n=None):
    ext = np.stack([ion_potentials(b, pos, k) for k in kpoints], axis=2)
    ext_all = ext.sum(axis=(0, 1))
    kin = [np.diag(0.5*(q**2).sum(axis=1)) for q in b.q]
    if n is None:
        n = np.full((b.grid, b.grid), 2*n_occ/area)
    for _ in range(600):
        v = to_matrix(b, hartree(b, n) + xc_potential(b, n))
        ham = [t + e + v for t, e in zip(kin, ext_all)]
        solved = [np.linalg.eigh(h) for h in ham]
        c = [s[1][:, :n_occ] for s in solved]
        u = [to_grid(b, ck) for ck in c]
        new = weight*sum((abs(uk)**2).sum(axis=0) for uk in u)
        change = abs(new - n).max()
        if change < 1e-12:
            break
        n = n + mixing*(new - n)
    assert change < 1e-12, "ground state not converged"
    n = new
    e_ion, g_ion, _, _ = ion_ion(pos)
    patch = area/b.grid**2
    energy = bracket(c, [t + e for t, e in zip(kin, ext_all)], c) + e_ion
    energy += patch*np.sum(0.5*n*hartree(b, n) - b.xc*n**2/(1 + n))
    force = -g_ion
    for a in range(2):
        d1 = -1j*b.dG[..., a]*ext
        for i in range(2):
            force[i, a] -= bracket(c, d1[:, i].sum(axis=0), c)
    return SimpleNamespace(ext=ext, ham=ham, eps=[s[0] for s in solved], c=c,
                           u=u, n=n, energy=energy, force=force, v=v)


def prepare_sternheimer(gs):
    """Inverse of H - eps_n, made regular by a shift of the occupied space."""
    gs.green = []
    for h, e, c in zip(gs.ham, gs.eps, gs.c):
        shift = e[n_occ-1] - e[0] + 1.0
        regular = h + shift*(c @ c.conj().T)
        gs.green.append(np.array([np.linalg.inv(regular - e[j]*np.eye(len(h)))
                                  for j in range(n_occ)]))


def sternheimer(gs, dv):
    out = []
    for green, c, v in zip(gs.green, gs.c, dv):
        rhs = v @ c
        rhs = rhs - c @ (c.conj().T @ rhs)
        out.append(-np.stack([green[j] @ rhs[:, j] for j in range(n_occ)], axis=1))
    return out


def density_by_band(b, gs, dpsi):
    return 2*weight*sum((u.conj()*to_grid(b, d)).real for u, d in zip(gs.u, dpsi))


def induced_potential(b, gs, dn):
    return hartree(b, dn) - 2*b.xc/(1 + gs.n)**3*dn


def respond(b, gs, bare):
    dn = np.zeros_like(gs.n)
    for _ in range(600):
        dpsi = sternheimer(gs, bare + to_matrix(b, induced_potential(b, gs, dn)))
        new = density_by_band(b, gs, dpsi).sum(axis=0)
        change = abs(new - dn).max()
        if change < 1e-12:
            break
        dn = dn + mixing*(new - dn)
    assert change < 1e-12, "linear response not converged"
    return dpsi, new


def analyse(b, pos):
    """Ground state, response to each single-atom move, force constants."""
    gs = ground_state(b, pos)
    prepare_sternheimer(gs)
    d1 = [-1j*b.dG[..., a]*gs.ext for a in range(2)]
    res = SimpleNamespace(gs=gs, d1=d1, dpsi={}, dn={})
    res.response = np.zeros((2, 2, 2, 2, 2))   # part, I, a, J, b
    res.explicit = np.zeros((2, 2, 2, 2))      # part, I, a, b
    for j in range(2):
        for bb in range(2):
            dpsi, dn = respond(b, gs, d1[bb][:, j].sum(axis=0))
            res.dpsi[j, bb], res.dn[j, bb] = dpsi, dn
            for part in range(2):
                for i in range(2):
                    for a in range(2):
                        res.response[part, i, a, j, bb] = 2*bracket(
                            gs.c, d1[a][part, i], dpsi)
    for part in range(2):
        for i in range(2):
            for a in range(2):
                for bb in range(2):
                    d2 = -b.dG[..., a]*b.dG[..., bb]*gs.ext[part, i]
                    res.explicit[part, i, a, bb] = bracket(gs.c, d2, gs.c)
    _, _, res.cross, res.same = ion_ion(pos)
    res.phi = res.response.sum(axis=0) + res.cross
    for i in range(2):
        res.phi[i, :, i, :] += res.explicit[:, i].sum(axis=0) + res.same[i]
    res.violation = abs(res.phi.sum(axis=2)).max()
    return res


basis = make_basis(16, 48)
main = analyse(basis, positions)
gs = main.gs

# Band gap on a mesh that contains the zone centre, edges and corner.
bands = []
for i in range(-4, 5):
    for j in range(0, 5):
        k = unit*np.array([i, j])/8
        h = np.diag(0.5*((k + basis.G)**2).sum(axis=1)) + gs.v
        bands.append(np.linalg.eigvalsh(h + ion_potentials(basis, positions, k).sum(axis=(0, 1))))
bands = np.array(bands)
gap = bands[:, n_occ].min() - bands[:, n_occ-1].max()
assert gap > 0

# Summed single-atom solutions against the projected gradient.
psi_error = dn_error = dv_error = occ_total = 0.0
occ_single = []
v_hxc = hartree(basis, gs.n) + xc_potential(basis, gs.n)
norms = {}
for a in range(2):
    summed = [x + y for x, y in zip(main.dpsi[0, a], main.dpsi[1, a])]
    grad = [1j*q[:, a][:, None]*c for q, c in zip(basis.q, gs.c)]
    occ = [c @ (c.conj().T @ g) for c, g in zip(gs.c, grad)]
    expected = [o - g for o, g in zip(occ, grad)]
    psi_error = max(psi_error, max(abs(s - e).max() for s, e in zip(summed, expected)))
    dn = main.dn[0, a] + main.dn[1, a]
    dn_error = max(dn_error, abs(dn + gradient(basis, gs.n, a)).max())
    dv = induced_potential(basis, gs, dn)
    dv_error = max(dv_error, abs(dv + gradient(basis, v_hxc, a)).max())
    by_band = density_by_band(basis, gs, occ)
    occ_single.append(abs(by_band[0]).max())
    occ_total = max(occ_total, abs(by_band.sum(axis=0)).max())
    if a == 0:
        norms = dict(solution=np.linalg.norm(summed[0], axis=0),
                     projected=np.linalg.norm(expected[0], axis=0),
                     full=np.linalg.norm(grad[0], axis=0))
        bare = sternheimer(gs, main.d1[0].sum(axis=(0, 1)))
        bare_deviation = (np.sqrt(sum(np.linalg.norm(s - e)**2 for s, e in zip(bare, expected)))
                          / np.sqrt(sum(np.linalg.norm(e)**2 for e in expected)))
        bare_sum = (2*bracket(gs.c, main.d1[0][:, 0].sum(axis=0), bare)
                    + main.explicit[:, 0, 0, 0].sum())
assert psi_error < 1e-9
assert dn_error < 1e-9
assert dv_error < 1e-6      # limited by the spectral derivative of the xc potential
assert max(occ_single) > 1e-3 and occ_total < 1e-12
assert bare_deviation > 0.01 and abs(bare_sum) > 1e-3

# Spectrum of 1 - chi0 K on all density harmonics that the basis can produce.
x = np.arange(basis.grid)*cell/basis.grid
X, Y = np.meshgrid(x, x, indexing="ij")
waves = []
for i in range(0, 9):
    for j in range(-8, 9):
        if (i > 0 or j > 0) and i*i + j*j <= 4*basis.max_m2:
            waves += [np.cos(unit*(i*X + j*Y)), np.sin(unit*(i*X + j*Y))]
flat = np.array(waves).reshape(len(waves), -1)
chi_k = np.zeros((len(waves), len(waves)))
for j, wave in enumerate(waves):
    v = to_matrix(basis, induced_potential(basis, gs, wave))
    out = density_by_band(basis, gs, sternheimer(gs, [v]*len(kpoints))).sum(axis=0)
    chi_k[:, j] = 2*(flat @ out.ravel())/basis.grid**2
spectrum = np.linalg.eigvals(np.eye(len(waves)) - chi_k)
assert abs(spectrum.imag).max() < 1e-6 and spectrum.real.min() > 0

# Sum rule part by part, symmetry, and vanishing total force.
part_sum = main.response.sum(axis=3) + main.explicit
ion_sum = main.cross.sum(axis=2) + main.same
assert abs(part_sum).max() < 1e-8
assert abs(ion_sum).max() < 1e-9
assert main.violation < 1e-8
assert abs(main.phi - main.phi.transpose(2, 3, 0, 1)).max() < 1e-8
total_force = abs(gs.force.sum(axis=0)).max()
assert total_force < 1e-8 and abs(gs.force).max() > 1e-3

# Force constants and forces from fully relaxed electrons at displaced atoms.
step = 0.001
phi_fd = np.zeros((2, 2, 2, 2))
force_fd = np.zeros((2, 2))
for j in range(2):
    for a in range(2):
        move = np.zeros((2, 2))
        move[j, a] = step
        up = ground_state(basis, positions + move, gs.n)
        down = ground_state(basis, positions - move, gs.n)
        phi_fd[:, :, j, a] = -(up.force - down.force)/(2*step)
        force_fd[j, a] = -(up.energy - down.energy)/(2*step)
phi_error = abs(phi_fd - main.phi).max()
force_error = abs(force_fd - gs.force).max()
assert phi_error < 2e-5     # truncation error of the central difference
assert force_error < 1e-5   # same reason

# A coarse grid with xc breaks the rule; a low cutoff or a coarse grid without xc does not.
low = analyse(make_basis(5, 48), positions)
coarse = analyse(make_basis(5, 10), positions)
coarse_no_xc = analyse(make_basis(5, 10, xc=0.0), positions)
assert abs(low.gs.energy - gs.energy) > 1e-3 and low.violation < 1e-8
assert coarse.violation > 1e3*low.violation
assert coarse_no_xc.violation < 1e-8


def row(label, t, unit_name="Ha/bohr^2"):
    print(f"{label}: {t[0,0]:.6f} {t[0,1]:.6f} {t[1,1]:.6f} {unit_name}")


print(f"cell edge: {cell} bohr; electrons per cell: {2*n_occ}")
print("position A (x y), B (x y):", *positions.ravel(), "bohr")
print("ion charges A, B:", *charge, "e")
print("softening lengths A, B:", *soft, "bohr")
print("projector strengths A, B:", *strength, "Ha bohr^2")
print(f"projector width: {width} bohr; xc constant c: {basis.xc} Ha bohr^2")
print("k points (units of 2 pi/cell):", *(kpoints/unit).ravel(), "and partners -k")
print(f"plane waves: {len(basis.G)}; grid: {basis.grid} x {basis.grid}")
print(f"total energy per cell: {gs.energy:.6f} Ha")
print(f"band gap on the sampled k mesh (upper bound): {gap:.4f} Ha")
print(f"density minimum, maximum: {gs.n.min():.4f} {gs.n.max():.4f} bohr^-2")
print("force on A (x y), B (x y):", *[f"{f:.6f}" for f in gs.force.ravel()], "Ha/bohr")
print(f"largest component of total force: {total_force:.1e} Ha/bohr")
print("First k point, move along x, bands 1 and 2 (norms):")
print("  summed Sternheimer solutions:", *[f"{v:.6f}" for v in norms["solution"]], "bohr^-1")
print("  projected gradient Pc d psi/dx:", *[f"{v:.6f}" for v in norms["projected"]], "bohr^-1")
print("  full gradient d psi/dx:", *[f"{v:.6f}" for v in norms["full"]], "bohr^-1")
print(f"largest coefficient error of -Pc grad psi: {psi_error:.1e} bohr^-1")
print(f"largest error of delta n = -grad n: {dn_error:.1e} bohr^-3")
print(f"largest error of delta V_Hxc = -grad V_Hxc: {dv_error:.1e} Ha/bohr")
print(f"occupied part, density from band 1 alone (x): {occ_single[0]:.4f} bohr^-3")
print(f"occupied part, density from both bands: {occ_total:.1e} bohr^-3")
print(f"1 - chi0 K, eigenvalue min, max: {spectrum.real.min():.4f} {spectrum.real.max():.4f}")
print(f"without delta V_Hxc, relative orbital error (x): {bare_deviation:.4f}")
print(f"without delta V_Hxc, sum-rule error (A, xx): {bare_sum:.6f} Ha/bohr^2")
print("Sum-rule terms for atom A; columns xx, xy, yy:")
for p, name in enumerate(("local", "nonlocal")):
    row(f"  {name} response to A", main.response[p, 0, :, 0, :])
    row(f"  {name} response to B", main.response[p, 0, :, 1, :])
    row(f"  {name} explicit term", main.explicit[p, 0])
    print(f"  {name} largest sum: {abs(part_sum[p]).max():.1e} Ha/bohr^2")
row("  ion-ion cross term with A", main.cross[0, :, 0, :])
row("  ion-ion cross term with B", main.cross[0, :, 1, :])
row("  ion-ion same-atom term", main.same[0])
print(f"  ion-ion largest sum: {abs(ion_sum).max():.1e} Ha/bohr^2")
row("Phi AA", main.phi[0, :, 0, :])
row("Phi AB", main.phi[0, :, 1, :])
row("Phi BB", main.phi[1, :, 1, :])
hartree_ev = physical_constants["Hartree energy in eV"][0]
bohr_angstrom = physical_constants["Bohr radius"][0]*1e10
row("Phi AA converted", main.phi[0, :, 0, :]*hartree_ev/bohr_angstrom**2, "eV/angstrom^2")
print(f"largest sum over J of Phi: {main.violation:.1e} Ha/bohr^2")
print(f"finite-difference step: {step} bohr")
print(f"Phi against force differences, largest error: {phi_error:.1e} Ha/bohr^2")
print(f"forces against energy differences, largest error: {force_error:.1e} Ha/bohr")
print(f"low cutoff: {len(low.gs.c[0])} plane waves, energy {low.gs.energy:.6f} Ha")
print(f"  sum-rule error, 48 x 48 grid: {low.violation:.1e} Ha/bohr^2")
print(f"  sum-rule error, 10 x 10 grid: {coarse.violation:.1e} Ha/bohr^2")
print(f"  sum-rule error, 10 x 10 grid, no xc: {coarse_no_xc.violation:.1e} Ha/bohr^2")
print("done: every assertion held")
```

Output:

```
cell edge: 5.0 bohr; electrons per cell: 4
position A (x y), B (x y): 0.3 0.2 2.6 3.1 bohr
ion charges A, B: 2.0 2.0 e
softening lengths A, B: 0.5 0.6 bohr
projector strengths A, B: -6.0 -5.0 Ha bohr^2
projector width: 0.5 bohr; xc constant c: 1.0 Ha bohr^2
k points (units of 2 pi/cell): 0.25 0.25 0.25 -0.25 and partners -k
plane waves: 49; grid: 48 x 48
total energy per cell: -7.313157 Ha
band gap on the sampled k mesh (upper bound): 0.8847 Ha
density minimum, maximum: 0.0084 1.0482 bohr^-2
force on A (x y), B (x y): -0.012391 0.021384 0.012391 -0.021384 Ha/bohr
largest component of total force: 3.3e-15 Ha/bohr
First k point, move along x, bands 1 and 2 (norms):
  summed Sternheimer solutions: 0.791391 0.807424 bohr^-1
  projected gradient Pc d psi/dx: 0.791391 0.807424 bohr^-1
  full gradient d psi/dx: 0.802578 0.817339 bohr^-1
largest coefficient error of -Pc grad psi: 5.1e-14 bohr^-1
largest error of delta n = -grad n: 1.3e-13 bohr^-3
largest error of delta V_Hxc = -grad V_Hxc: 1.9e-10 Ha/bohr
occupied part, density from band 1 alone (x): 0.0195 bohr^-3
occupied part, density from both bands: 3.1e-17 bohr^-3
1 - chi0 K, eigenvalue min, max: 0.9980 1.5727
without delta V_Hxc, relative orbital error (x): 0.4372
without delta V_Hxc, sum-rule error (A, xx): -4.448703 Ha/bohr^2
Sum-rule terms for atom A; columns xx, xy, yy:
  local response to A: -3.866095 -0.006668 -3.871725 Ha/bohr^2
  local response to B: 0.230110 -0.019771 0.198724 Ha/bohr^2
  local explicit term: 3.635985 0.026439 3.673001 Ha/bohr^2
  local largest sum: 1.8e-13 Ha/bohr^2
  nonlocal response to A: -6.911157 -0.006094 -6.913527 Ha/bohr^2
  nonlocal response to B: -0.081671 0.012091 -0.071785 Ha/bohr^2
  nonlocal explicit term: 6.992829 -0.005998 6.985312 Ha/bohr^2
  nonlocal largest sum: 2.4e-13 Ha/bohr^2
  ion-ion cross term with A: 3.869123 -0.000000 3.869123 Ha/bohr^2
  ion-ion cross term with B: -0.211309 0.020365 -0.182243 Ha/bohr^2
  ion-ion same-atom term: -3.657814 -0.020365 -3.686880 Ha/bohr^2
  ion-ion largest sum: 2.2e-14 Ha/bohr^2
Phi AA: 0.062870 -0.012686 0.055304 Ha/bohr^2
Phi AB: -0.062870 0.012686 -0.055304 Ha/bohr^2
Phi BB: 0.062870 -0.012686 0.055304 Ha/bohr^2
Phi AA converted: 6.109321 -1.232744 5.374074 eV/angstrom^2
largest sum over J of Phi: 4.2e-13 Ha/bohr^2
finite-difference step: 0.001 bohr
Phi against force differences, largest error: 7.8e-09 Ha/bohr^2
forces against energy differences, largest error: 2.2e-09 Ha/bohr
low cutoff: 21 plane waves, energy -7.189691 Ha
  sum-rule error, 48 x 48 grid: 3.8e-13 Ha/bohr^2
  sum-rule error, 10 x 10 grid: 8.0e-04 Ha/bohr^2
  sum-rule error, 10 x 10 grid, no xc: 1.2e-12 Ha/bohr^2
done: every assertion held
```
